# Electrons Induced per Iron Surface Atom by an Oxide Field: a numerical check

```python
"""
Result under test: an oxide of relative permittivity EPS_R carrying the average
field FIELD induces N = eps0 * EPS_R * FIELD * A_FE**2 / e electrons per surface
atom of bcc iron (001), whatever the screening profile inside the metal.
Units inside the program: nm, V, eV and the elementary charge e.
EPS0: vacuum permittivity in e/(V nm);  A_FE: edge of the square surface cell;
THICK: oxide thickness;  DOS: states per eV per iron atom, both spins (rough).
The metal is a linear Thomas-Fermi medium with background permittivity 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded

EPS0 = sc.epsilon_0 / sc.e * 1e-9
EPS_R, FIELD, A_FE, THICK = 10.0, 1.0, 0.287, 2.0
DOS = 1.0
TO_UC_CM2 = sc.e * 1e18 * 1e2      # e/nm^2 -> C/m^2 -> uC/cm^2

sigma = EPS0 * EPS_R * FIELD       # e/nm^2
area = A_FE**2
n_atom = sigma * area

# --- Atoms per area in the top plane of bcc (001), by enumeration ---
cells = 12
points = []
for i in range(cells):
    for j in range(cells):
        for k in range(-3, 1):
            points.append((i, j, k))
            points.append((i + 0.5, j + 0.5, k - 0.5))
points = np.array(points) * A_FE
heights = np.unique(np.round(points[:, 2], 9))
top_count = np.sum(np.abs(points[:, 2] - heights[-1]) < 1e-6)
atoms_per_cell = top_count / (cells * A_FE)**2 * area
layer_gap = heights[-1] - heights[-2]
assert abs(atoms_per_cell - 1) < 1e-9
assert abs(layer_gap - A_FE / 2) < 1e-8


# --- Microscopic dielectric: conducting slabs between charged electrodes ---
def slab_stack(n_slabs, fill):
    """Return electrode charge and dipole density from sheet fields alone."""
    period = THICK / n_slabs
    centre = (np.arange(n_slabs) + 0.5) * period
    left = centre - fill * period / 2
    right = centre + fill * period / 2
    edges = np.sort(np.concatenate(([0.0, THICK], left, right)))
    mids, widths = (edges[1:] + edges[:-1]) / 2, np.diff(edges)

    def pair_field(z, z_minus, z_plus):
        return (np.sign(z - z_plus) - np.sign(z - z_minus)) / (2 * EPS0)

    matrix = np.zeros((n_slabs + 1, n_slabs + 1))
    sources = [(0.0, THICK)] + list(zip(right, left))
    for col, (z_minus, z_plus) in enumerate(sources):
        matrix[:n_slabs, col] = pair_field(centre, z_minus, z_plus)
        matrix[n_slabs, col] = -np.sum(pair_field(mids, z_minus, z_plus) * widths)
    rhs = np.zeros(n_slabs + 1)
    rhs[n_slabs] = FIELD * THICK
    charges = np.linalg.solve(matrix, rhs)
    dipole_density = np.sum(charges[1:]) * fill * period / THICK
    return charges[0], dipole_density


for fill in (0.5, 0.9):
    electrode, polarization = slab_stack(8, fill)
    eps_stack = 1 + polarization / (EPS0 * FIELD)
    assert abs(electrode / (EPS0 * eps_stack * FIELD) - 1) < 1e-9
assert abs(eps_stack - EPS_R) < 1e-6
assert abs(electrode / sigma - 1) < 1e-6
net_atom = (electrode - polarization) * area
assert abs(net_atom / (EPS0 * FIELD * area) - 1) < 1e-6


# --- Poisson equation for iron / oxide / iron with linear screening ---
def solve_junction(dos, voltage):
    step, n_metal = 0.0005, 4000
    n_oxide = round(THICK / step)
    total = 2 * n_metal + n_oxide
    eps = np.ones(total)
    eps[n_metal:n_metal + n_oxide] = EPS_R
    density = np.full(total, dos / (A_FE**3 / 2))     # states/(eV nm^3)
    density[n_metal:n_metal + n_oxide] = 0.0
    bulk = np.zeros(total)
    bulk[n_metal + n_oxide:] = voltage
    link = EPS0 / step * 2 / (1 / eps[1:] + 1 / eps[:-1])
    end = 2 * EPS0 / step
    diag = density * step
    diag[1:] += link
    diag[:-1] += link
    diag[0] += end
    diag[-1] += end
    rhs = density * step * bulk
    rhs[-1] += end * voltage
    bands = np.zeros((3, total))
    bands[0, 1:], bands[1], bands[2, :-1] = -link, diag, -link
    phi = solve_banded((1, 1), bands, rhs)
    mid = n_metal + n_oxide // 2
    field = (phi[mid + 500] - phi[mid - 500]) / (1000 * step)
    electrons = density[:n_metal] * phi[:n_metal] * step
    n_layer = round(layer_gap / step)
    share = electrons[-n_layer:].sum() / electrons.sum()
    return field, electrons.sum(), share


def screening_length(dos):
    return np.sqrt(EPS0 / (dos / (A_FE**3 / 2)))


v_applied = FIELD * THICK
junction = {}
for dos in (DOS, 0.1 * DOS):
    field, electrons, share = solve_junction(dos, v_applied)
    lam = screening_length(dos)
    assert abs(electrons * area / field / (n_atom / FIELD) - 1) < 1e-4
    assert abs(field * (THICK + 2 * EPS_R * lam) / v_applied - 1) < 2e-3
    assert abs(share - (1 - np.exp(-layer_gap / lam))) < 2e-3
    junction[dos] = (field, electrons * area, share, lam)
field_v, n_v, share_v, lam_v = junction[DOS]
_, _, share_weak, lam_weak = junction[0.1 * DOS]
drop = (v_applied - field_v * THICK) / 2 * FIELD / field_v
assert abs(drop / (EPS_R * FIELD * lam_v) - 1) < 5e-3
v_needed = v_applied * FIELD / field_v

# --- Tunnelling through the tilted barrier (WKB, zero temperature) ---
MASS = 0.4                       # rough tunnelling mass, electron masses
DECAY = 2 * np.sqrt(2 * MASS * sc.m_e * sc.e) / sc.hbar * 1e-9


def exponent(top):
    exit_height = np.maximum(top - v_applied, 0.0)
    return DECAY * 2 / (3 * FIELD) * (top**1.5 - exit_height**1.5)


def current(barrier):            # A/cm^2
    integral = quad(lambda u: min(u, v_applied) * np.exp(-exponent(barrier + u)),
                    0, 8, points=[v_applied], limit=200)[0]
    return sc.e * sc.m_e / (2 * np.pi**2 * sc.hbar**3) * integral * sc.e**2 * 1e-4


def current_k_sum(barrier, fermi=8.0, n=2500):
    k_f = np.sqrt(2 * sc.m_e * fermi * sc.e) / sc.hbar
    k = (np.arange(n) + 0.5) / n * k_f
    dk = k_f / n
    energy = (sc.hbar * k)**2 / (2 * sc.m_e) / sc.e
    transmission = np.exp(-exponent(barrier + fermi - energy))
    total = energy[:, None] + energy[None, :]
    active = (total < fermi) & (total > fermi - v_applied)
    lateral = active @ (2 * np.pi * k * dk)
    speed = sc.hbar * k / sc.m_e
    return 2 * sc.e / (2 * np.pi)**3 * np.sum(speed * transmission * lateral) * dk * 1e-4


leak = {}
for barrier in (3.0, 1.0):
    turn = min(barrier / FIELD, THICK / 2)
    direct = quad(lambda x: DECAY * np.sqrt(max(barrier - FIELD * x, 0.0)),
                  0, THICK, points=[turn])[0]
    assert abs(direct / exponent(barrier) - 1) < 1e-6
    j = current(barrier)
    assert abs(current_k_sum(barrier) / j - 1) < 0.01   # stepped Fermi edge on grid
    transit = quad(lambda x: np.sqrt(MASS * sc.m_e /
                   (2 * sc.e * max(abs(barrier - FIELD * x), 1e-14))) * 1e-9,
                   0, THICK, points=[turn], limit=200)[0]
    charge = sigma * TO_UC_CM2 * 1e-6                   # C/cm^2
    leak[barrier] = (direct, j, charge / j, j * transit / charge)

# --- Other neglected effects ---
A_STRETCHED = 0.298              # rough in-plane cell of iron matched to MgO
n_stretched = sigma * A_STRETCHED**2
BREAKDOWN = 10.0                 # MV/cm, rough, good thin MgO
EPS_INF, A_OXIDE, RANGE = 3.0, 0.421, 0.03   # rough MgO values; lengths in nm
ion_shift = EPS0 * (EPS_R - EPS_INF) * FIELD * (A_OXIDE**3 / 4) / 2
ratio = ion_shift / RANGE
stiffening = np.sinh(ratio) / ratio - 1
K_T = sc.k * 300 / sc.e
PEAK = 0.5                       # eV, rough standard deviation of a density-of-states peak
smeared = quad(lambda x: np.exp(-(x * K_T / PEAK)**2 / 2) / (4 * np.cosh(x / 2)**2),
               -40, 40, points=[0])[0]
assert abs((1 - smeared) / (np.pi**2 / 6 * (K_T / PEAK)**2) - 1) < 0.05

assert abs(n_atom - 0.045) < 0.001

print(f"Oxide field: {FIELD:.1f} V/nm = {FIELD * 10:.0f} MV/cm")
print(f"Relative permittivity: {EPS_R:.0f}; oxide thickness: {THICK:.1f} nm")
print(f"Vacuum permittivity: {EPS0:.5f} e/(V nm)")
print(f"Cell edge: {A_FE:.3f} nm; cell area: {area:.5f} nm^2")
print(f"Top-layer atoms per cell (counted): {atoms_per_cell:.3f}")
print(f"Charge density: {sigma:.4f} e/nm^2 = {sigma * TO_UC_CM2:.2f} uC/cm2")
print(f"RESULT electrons per surface atom: {n_atom:.4f}")
print(f"Net interface charge with bound charge: {net_atom:.5f} e per cell")
print(f"Slab-stack permittivity from its dipoles: {eps_stack:.4f}")
print(f"Slab-stack electrode charge: {electrode * area:.4f} e per cell")
print(f"Density of states (rough): {DOS:.1f} per eV per atom")
print(f"Screening length: {lam_v:.4f} nm; layer spacing: {layer_gap:.4f} nm")
print(f"Share of charge in top layer: {100 * share_v:.1f} %")
print(f"Tenfold lower density of states: length {lam_weak:.4f} nm")
print(f"  share of charge in top layer: {100 * share_weak:.1f} %")
print(f"Potential drop per electrode at 1 V/nm in oxide: {drop:.3f} V")
print(f"Voltage needed for 1 V/nm in oxide: {v_needed:.2f} V")
print(f"With {v_applied:.1f} V applied: oxide field {field_v:.3f} V/nm")
print(f"  electrons per surface atom: {n_v:.4f}")
print(f"  change from the V/t estimate: {100 * (n_v / n_atom - 1):.1f} %")
print(f"Stretched cell edge (rough): {A_STRETCHED:.3f} nm")
print(f"  electrons per surface atom: {n_stretched:.4f}")
print(f"  change: {100 * (n_stretched / n_atom - 1):.1f} %")
print(f"Rough breakdown field: {BREAKDOWN:.0f} MV/cm")
print(f"  field / breakdown field: {FIELD * 10 / BREAKDOWN:.1f}")
print(f"Tunnelling mass (rough): {MASS:.1f} electron masses")
for barrier, (expo, j, hold, moving) in leak.items():
    print(f"Barrier {barrier:.1f} eV: WKB exponent {expo:.2f}")
    print(f"  current density: {j:.1e} A/cm2")
    print(f"  time to leak the induced charge: {hold:.1e} s")
    print(f"  current x WKB traversal time / induced charge: {moving:.1e}")
print(f"High-frequency permittivity (rough): {EPS_INF:.0f}")
print(f"Oxide lattice constant (rough): {A_OXIDE:.3f} nm")
print(f"Ionic displacement: {ion_shift:.5f} nm")
print(f"  relative to the bond length: {100 * ion_shift / (A_OXIDE / 2):.2f} %")
print(f"Repulsion range (rough): {RANGE:.2f} nm")
print(f"  excess of repulsive force over linear: {100 * stiffening:.2f} %")
print(f"Thermal energy at 300 K: {K_T:.4f} eV; peak standard deviation {PEAK:.1f} eV")
print(f"  thermal loss of density of states: {100 * (1 - smeared):.2f} %")
print("success")
```

Printed output:

```
Oxide field: 1.0 V/nm = 10 MV/cm
Relative permittivity: 10; oxide thickness: 2.0 nm
Vacuum permittivity: 0.05526 e/(V nm)
Cell edge: 0.287 nm; cell area: 0.08237 nm^2
Top-layer atoms per cell (counted): 1.000
Charge density: 0.5526 e/nm^2 = 8.85 uC/cm2
RESULT electrons per surface atom: 0.0455
Net interface charge with bound charge: 0.00455 e per cell
Slab-stack permittivity from its dipoles: 10.0000
Slab-stack electrode charge: 0.0455 e per cell
Density of states (rough): 1.0 per eV per atom
Screening length: 0.0256 nm; layer spacing: 0.1435 nm
Share of charge in top layer: 99.6 %
Tenfold lower density of states: length 0.0808 nm
  share of charge in top layer: 83.1 %
Potential drop per electrode at 1 V/nm in oxide: 0.256 V
Voltage needed for 1 V/nm in oxide: 2.51 V
With 2.0 V applied: oxide field 0.796 V/nm
  electrons per surface atom: 0.0363
  change from the V/t estimate: -20.4 %
Stretched cell edge (rough): 0.298 nm
  electrons per surface atom: 0.0491
  change: 7.8 %
Rough breakdown field: 10 MV/cm
  field / breakdown field: 1.0
Tunnelling mass (rough): 0.4 electron masses
Barrier 3.0 eV: WKB exponent 18.13
  current density: 1.1e+01 A/cm2
  time to leak the induced charge: 7.7e-07 s
  current x WKB traversal time / induced charge: 2.0e-09
Barrier 1.0 eV: WKB exponent 4.32
  current density: 4.3e+06 A/cm2
  time to leak the induced charge: 2.1e-12 s
  current x WKB traversal time / induced charge: 2.0e-03
High-frequency permittivity (rough): 3
Oxide lattice constant (rough): 0.421 nm
Ionic displacement: 0.00361 nm
  relative to the bond length: 1.71 %
Repulsion range (rough): 0.03 nm
  excess of repulsive force over linear: 0.24 %
Thermal energy at 300 K: 0.0259 eV; peak standard deviation 0.5 eV
  thermal loss of density of states: 0.44 %
success
```
